# Why coexisting islands and dilute adatoms can desorb at zero order: a numerical check

```python
"""
Result under test: when dense islands and a dilute adsorbed phase coexist in
equilibrium, the chemical potential mu is pinned. Desorption is then zero order
if both phases have the same sticking probability:
    R = nu exp(-(E0 + 2 eps)/kT)   (monolayers per second, square lattice gas).
If occupied sites reject arrivals, the same pinned mu gives R times (1-theta).
Symbols: eps = attraction per neighbour pair, E0 = desorption energy of an
isolated adatom, nu = attempt rate, theta = coverage, x = eps/kT,
Z_N = canonical sum for N atoms, mu measured from the isolated adatom level.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq

kB = const.k / const.e                     # eV/K
T = 800.0                                  # K
E0, eps, eps_weak = 2.1, 0.2, 0.05         # eV
nu = 1.0e13                                # 1/s
site_density = 7.0e18                      # 1/m^2
mass = 107.87 * const.atomic_mass          # kg, silver
E_hop, E_edge, top_loss = 0.5, 0.2, 0.1    # eV
half_width = 50e-9                         # m, islands and gaps
kT = kB * T
x = eps / kT
a = site_density ** -0.5


def log_canonical_sums(width, length, bond):
    """ln Z_N on a torus, from a transfer matrix at complex fugacities."""
    states = (np.arange(2**width)[:, None] >> np.arange(width)) & 1
    states = states.astype(float)
    n = states.sum(axis=1)
    row_bonds = (states * np.roll(states, 1, axis=1)).sum(axis=1)
    # The factor exp(-2 bond N) only sets the contour radius; undone below.
    base = np.exp(bond * (states @ states.T)
                  + bond / 2 * (row_bonds[:, None] + row_bonds[None, :])
                  - bond * (n[:, None] + n[None, :]))
    points = width * length + 1
    values = []
    for j in range(points // 2 + 1):
        phase = np.exp(-2j * np.pi * j * n / points)
        matrix = base * phase[None, :]
        values.append(np.trace(np.linalg.matrix_power(matrix, length)))
    weights = np.fft.irfft(np.array(values), n=points)
    return np.log(np.maximum(weights, 1e-300)) + 2 * bond * np.arange(points)


# Pinned chemical potential, from exact canonical sums.
width, length = 7, 32
sites = width * length
logZ = log_canonical_sums(width, length, x)
logZ_weak = log_canonical_sums(width, length, eps_weak / kT)


def row_mean_beta_mu(log_sums, atoms):
    """mu/kT averaged over the addition of one row of atoms."""
    return (log_sums[atoms - 4] - log_sums[atoms + 3]) / width


N_values = [70, 112, 154]
theta_values = [N / sites for N in N_values]
beta_mu = np.array([row_mean_beta_mu(logZ, N) for N in N_values])
beta_mu_weak = np.array([row_mean_beta_mu(logZ_weak, N) for N in N_values])
assert np.max(np.abs(beta_mu + 2 * x)) < 0.02
weak_ratio = np.exp(beta_mu_weak[2] - beta_mu_weak[0])
assert weak_ratio > 1.5

# Coverage of the dilute phase: exact infinite-lattice formula against a sum.
T_critical = eps / (2 * np.log(1 + np.sqrt(2)) * kB)
order_parameter = (1 - np.sinh(x / 2) ** -4) ** 0.125
theta_g = (1 - order_parameter) / 2
theta_d = 1 - theta_g
small = log_canonical_sums(width, 8, x)
N_small = np.arange(width * 8 // 2)
w_small = np.exp(small[:N_small.size] - 2 * x * N_small)
theta_g_sum = (N_small * w_small).sum() / w_small.sum() / (width * 8)
assert abs(theta_g_sum / theta_g - 1) < 0.01

# Order of desorption in the dilute phase, at one tenth of coexistence fugacity.
N_all = np.arange(sites + 1)
w_dilute = np.exp(logZ - 2 * x * N_all + N_all * np.log(0.1))
w_dilute /= w_dilute.sum()
mean_N = (N_all * w_dilute).sum()
order_dilute = mean_N / ((N_all**2 * w_dilute).sum() - mean_N**2)
theta_dilute = mean_N / sites
assert abs(order_dilute - 1) < 0.05


# Microscopic emission from every exposed atom, by enumeration on 3 x 3 columns.
def layer_configurations(atoms, max_height):
    heights = np.array([np.bincount(c, minlength=9) for c in
                        itertools.combinations_with_replacement(range(9), atoms)])
    heights = heights[heights.max(axis=1) <= max_height].reshape(-1, 3, 3)
    bonds = sum(np.minimum(heights, np.roll(heights, 1, axis=ax)).sum(axis=(1, 2))
                for ax in (1, 2))
    raised = np.maximum(heights - 1, 0).sum(axis=(1, 2))
    return heights, np.exp(x * bonds - top_loss / kT * raised)


def receiving_places(atoms, max_height):
    """Mean emission divided by k Z_(N-1)/Z_N."""
    h, weight = layer_configurations(atoms, max_height)
    neighbours = sum((np.roll(h, s, axis=ax) >= h).astype(int)
                     for ax in (1, 2) for s in (1, -1))
    binding = x * neighbours - top_loss / kT * (h > 1)
    emission = np.where(h > 0, np.exp(-binding), 0.0).sum(axis=(1, 2))
    return (weight * emission).sum() / layer_configurations(atoms - 1, max_height)[1].sum()


places_open = receiving_places(6, 99)
places_blocked = receiving_places(6, 1)
assert abs(places_open - 9) < 1e-9
assert abs(places_blocked - (9 - 6 + 1)) < 1e-9


# Plateau rate, activation energy and desorption times.
def plateau_rate(temperature):
    return nu * np.exp(-(E0 + 2 * eps) / (kB * temperature))


k_single = nu * np.exp(-E0 / kT)
rate = plateau_rate(T)
log_rates, betas = [], []
for temp in (T - 20, T + 20):
    b = 1 / (kB * temp)
    sums = log_canonical_sums(width, length, eps * b)
    log_rates.append(np.log(nu) - b * E0 + row_mean_beta_mu(sums, 84))
    betas.append(b)
E_activation = -(log_rates[1] - log_rates[0]) / (betas[1] - betas[0])
assert abs(E_activation - (E0 + 2 * eps)) < 0.01

N_steps = np.arange(N_values[0] + 1, N_values[2] + 1)
activity = np.exp(logZ[N_steps - 1] - logZ[N_steps])
time_open_sum = (1 / (sites * k_single * activity)).sum()
time_blocked_sum = (1 / ((sites - N_steps + 1) * k_single * activity)).sum()
time_open = (theta_values[2] - theta_values[0]) / rate
time_blocked = np.log((1 - theta_values[0]) / (1 - theta_values[2])) / rate
assert abs(time_open_sum / time_open - 1) < 0.01
assert abs(time_blocked_sum / time_blocked - 1) < 0.02  # finite number of atoms

# Vapour pressure that would balance the plateau at unit sticking.
flux = rate * site_density
pressure = flux * np.sqrt(2 * np.pi * mass * const.k * T)
half_maxwell = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 40)[0]
flux_integral = pressure / (const.k * T) * np.sqrt(const.k * T / mass) * half_maxwell
assert abs(flux_integral / flux - 1) < 1e-6


# Finite diffusion and edge exchange.
def emission_factor(phi, edge_term):
    return 1 / (phi / np.tanh(phi) + edge_term)


phi_test, biot = 1.3, 0.8
mesh = np.linspace(0, 1, 41)
solution = solve_bvp(
    lambda s, y: np.vstack((y[1], phi_test**2 * y[0], y[0])),
    lambda ya, yb: np.array([ya[1], yb[1] - biot * (1 - yb[0]), ya[2]]),
    mesh, np.ones((3, mesh.size)), tol=1e-7)
assert solution.success
factor_numeric = solution.y[2, -1]
factor_formula = emission_factor(phi_test, phi_test**2 / biot)
assert abs(factor_numeric - factor_formula) < 1e-4

D = a**2 * nu * np.exp(-E_hop / kT) / 4
lifetime = 1 / k_single
lifetime_top = lifetime * np.exp(-top_loss / kT)
kappa = D / a * np.exp(-E_edge / kT)
diffusion_length = np.sqrt(D * lifetime)
loss_gap = 1 - emission_factor(half_width / diffusion_length,
                               half_width / (kappa * lifetime))
loss_top = 1 - emission_factor(half_width / np.sqrt(D * lifetime_top),
                               half_width / (kappa * lifetime_top))

# Edge free energy: exact formula against a transfer matrix with a seam.
sigma = x / 2 + np.log(np.tanh(x / 4))     # in kT per lattice spacing
ring = 9
spins = 2.0 * ((np.arange(2**ring)[:, None] >> np.arange(ring)) & 1) - 1
top_eigenvalues = []
for seam in (1.0, -1.0):
    signs = np.ones(ring)
    signs[0] = seam
    row = (spins * np.roll(spins, 1, axis=1)) @ signs
    matrix = np.exp(x / 4 * (spins @ spins.T + (row[:, None] + row[None, :]) / 2))
    top_eigenvalues.append(np.linalg.eigvalsh(matrix)[-1])
sigma_seam = np.log(top_eigenvalues[0] / top_eigenvalues[1])
assert abs(sigma_seam - sigma) < 2e-3


# Curvature law at low temperature, where the edge costs eps/2 per spacing.
def square_energy(side):
    grid = np.pad(np.ones((side, side)), 1)
    return -eps * ((grid[1:] * grid[:-1]).sum() + (grid[:, 1:] * grid[:, :-1]).sum())


side = 20
mu_square = (square_energy(side + 1) - square_energy(side)) / (2 * side + 1)
assert abs((mu_square + 2 * eps) - (eps / 2) / ((side + 0.5) / 2)) < 1e-10


def curvature_rise(h):
    return np.expm1(sigma * a / (h * (theta_d - theta_g)))


# Second-layer adatoms shift coexistence: z (1 + z exp(-loss/kT)) = exp(-2x).
q = np.exp(-top_loss / kT)
z_shifted = (-1 + np.sqrt(1 + 4 * q * np.exp(-2 * x))) / (2 * q)
h3 = np.array(list(itertools.product(range(3), repeat=9))).reshape(-1, 3, 3)
first = (h3 > 0).astype(int)
n_first = first.sum(axis=(1, 2))
n_second = (h3 > 1).sum(axis=(1, 2))
bonds3 = sum((first * np.roll(first, 1, axis=ax)).sum(axis=(1, 2)) for ax in (1, 2))


def half_filling(log_z):
    w = np.exp(log_z * (n_first + n_second) + x * bonds3 - top_loss / kT * n_second)
    return (w * n_first).sum() / w.sum() / 9 - 0.5


z_enumerated = np.exp(brentq(half_filling, -2 * x - 1, -2 * x + 1, xtol=1e-12))
assert abs(z_enumerated / z_shifted - 1) < 1e-7
second_layer_shift = z_shifted / np.exp(-2 * x) - 1

# Unequal sticking: 0.9 on islands, 1 on the dilute phase.
island_fraction = [(t - theta_g) / (theta_d - theta_g) for t in theta_values]
mismatch = [0.9 * f + (1 - f) for f in island_fraction]
drift = plateau_rate(T + 1) / rate - 1

print(f"Temperature {T:.0f} K; kT = {kT:.5f} eV; eps/kT = {x:.4f}")
print(f"E0 = {E0} eV; eps = {eps} eV; nu = {nu:.1e} 1/s")
print(f"Site density {site_density*1e-4:.1e} 1/cm2; spacing a = {a*1e9:.4f} nm")
print(f"Mass used for pressure: {mass/const.atomic_mass:.2f} u")
print(f"Critical temperature of the lattice gas: {T_critical:.1f} K")
print(f"Dilute coverage theta_g: formula {theta_g:.6f}, sum {theta_g_sum:.6f} ML")
print(f"Dense coverage theta_d: {theta_d:.6f} ML")
print(f"Torus {width} x {length}; pinned value -2 eps = {-2*eps:.5f} eV")
for t, m, mw in zip(theta_values, beta_mu, beta_mu_weak):
    print(f"theta {t:.4f}: mu = {m*kT:.6f} eV; weak attraction {mw*kT:.6f} eV")
print(f"Largest deviation among the three row averages above: {np.max(np.abs(beta_mu+2*x)):.2e} kT")
print(f"Weak attraction: eps = {eps_weak} eV; Tc = {T_critical*eps_weak/eps:.1f} K")
print(f"Weak: equal-sticking rate ratio, high/low theta: {weak_ratio:.3f}")
print(f"Receiving places, 6 atoms on 9 columns: open {places_open:.6f}")
print(f"Receiving places, 6 atoms on 9 sites: blocked {places_blocked:.6f}")
print(f"Single-adatom rate k = {k_single:.4f} 1/s; lifetime {lifetime:.4f} s")
print(f"Coexistence activity exp(-2 eps/kT) = {np.exp(-2*x):.6f}")
print(f"Plateau rate R* = {rate:.4e} ML/s = {flux*1e-4:.3e} 1/(cm2 s)")
print(f"Balancing pressure at unit sticking: {pressure/const.torr:.3e} Torr")
print(f"Activation energy: from sums {E_activation:.5f}, E0+2eps {E0+2*eps:.5f} eV")
print(f"Coverage interval for times: {theta_values[2]:.4f} to {theta_values[0]:.4f} ML")
print(f"Time, equal sticking: formula {time_open:.2f} s, sum {time_open_sum:.2f} s")
print(f"Time, site blocking: formula {time_blocked:.2f} s, sum {time_blocked_sum:.2f} s")
for t in theta_values:
    print(f"Site-blocked rate at theta {t:.4f}: {rate*(1-t):.4e} ML/s")
print(f"Dilute phase, theta {theta_dilute:.3e} ML: desorption order {order_dilute:.4f}")
for t, f, s in zip(theta_values, island_fraction, mismatch):
    print(f"theta {t:.4f}: island area {f:.4f}; R/R* if island S=0.9: {s:.4f}")
print(f"Barriers: hop {E_hop} eV, extra edge {E_edge} eV; top binding loss {top_loss} eV")
print(f"D = {D*1e4:.3e} cm2/s; edge velocity kappa = {kappa*100:.3e} cm/s")
print(f"Diffusion length {diffusion_length*1e6:.2f} um; half-width {half_width*1e9:.0f} nm")
print(f"Diffusive relaxation time {half_width**2/D:.2e} s")
print(f"Transport loss of rate: gaps {loss_gap:.2e}, island tops {loss_top:.2e}")
print(f"Transport test factor: solved {factor_numeric:.6f}, formula {factor_formula:.6f}")
print(f"Edge free energy: formula {sigma:.5f}, seam {sigma_seam:.5f} kT per spacing")
print(f"Edge free energy: {sigma*kT/(a*1e9):.4f} eV/nm")
for h in (50e-9, 5e-9):
    print(f"Curvature rise of rate at h = {h*1e9:.0f} nm: {100*curvature_rise(h):.3f} %")
print(f"Second-layer shift of rate: {100*second_layer_shift:.4f} %")
print(f"Rate change for +1 K: {100*drift:.2f} %")
print("verified")
```

Running it gives:

```
Temperature 800 K; kT = 0.06894 eV; eps/kT = 2.9011
E0 = 2.1 eV; eps = 0.2 eV; nu = 1.0e+13 1/s
Site density 7.0e+14 1/cm2; spacing a = 0.3780 nm
Mass used for pressure: 107.87 u
Critical temperature of the lattice gas: 1316.6 K
Dilute coverage theta_g: formula 0.003892, sum 0.003892 ML
Dense coverage theta_d: 0.996108 ML
Torus 7 x 32; pinned value -2 eps = -0.40000 eV
theta 0.3125: mu = -0.399998 eV; weak attraction -0.122396 eV
theta 0.5000: mu = -0.399999 eV; weak attraction -0.100240 eV
theta 0.6875: mu = -0.400000 eV; weak attraction -0.078232 eV
Largest deviation among the three row averages above: 3.11e-05 kT
Weak attraction: eps = 0.05 eV; Tc = 329.2 K
Weak: equal-sticking rate ratio, high/low theta: 1.898
Receiving places, 6 atoms on 9 columns: open 9.000000
Receiving places, 6 atoms on 9 sites: blocked 4.000000
Single-adatom rate k = 0.5896 1/s; lifetime 1.6960 s
Coexistence activity exp(-2 eps/kT) = 0.003021
Plateau rate R* = 1.7811e-03 ML/s = 1.247e+12 1/(cm2 s)
Balancing pressure at unit sticking: 1.043e-08 Torr
Activation energy: from sums 2.50000, E0+2eps 2.50000 eV
Coverage interval for times: 0.6875 to 0.3125 ML
Time, equal sticking: formula 210.54 s, sum 210.60 s
Time, site blocking: formula 442.68 s, sum 440.82 s
Site-blocked rate at theta 0.3125: 1.2245e-03 ML/s
Site-blocked rate at theta 0.5000: 8.9056e-04 ML/s
Site-blocked rate at theta 0.6875: 5.5660e-04 ML/s
Dilute phase, theta 3.084e-04 ML: desorption order 0.9794
theta 0.3125: island area 0.3110; R/R* if island S=0.9: 0.9689
theta 0.5000: island area 0.5000; R/R* if island S=0.9: 0.9500
theta 0.6875: island area 0.6890; R/R* if island S=0.9: 0.9311
Barriers: hop 0.5 eV, extra edge 0.2 eV; top binding loss 0.1 eV
D = 2.529e-06 cm2/s; edge velocity kappa = 3.678e+00 cm/s
Diffusion length 20.71 um; half-width 50 nm
Diffusive relaxation time 9.88e-06 s
Transport loss of rate: gaps 2.74e-06, island tops 1.17e-05
Transport test factor: solved 0.276159, formula 0.276159
Edge free energy: formula 0.97280, seam 0.97285 kT per spacing
Edge free energy: 0.1774 eV/nm
Curvature rise of rate at h = 50 nm: 0.744 %
Curvature rise of rate at h = 5 nm: 7.693 %
Second-layer shift of rate: -0.0707 %
Rate change for +1 K: 4.63 %
verified
```
